# Trap loss against trap capacitance: one level and a uniform continuum: test program

```python
"""
Result under test: in a plot of trap loss G/omega against trap capacitance C,
one interface level gives a semicircle (height/width = 1/2), while a uniform
continuum of levels gives an arc with height/width = 0.402.

Symbols: C* = C - j G/omega (complex trap capacitance per area)
  x = omega*tau, tau = 1/(capture coefficient * surface electron density)
  f = equilibrium occupation of a level, eps = (E - E_Fermi)/kT
  continuum law: C*/(q^2 D) = ln(1+jx)/(jx), D = traps per area and energy
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import expit, lambertw

# ---------- nonlinear periodic rate equation, Fourier collocation ----------
N_TIME = 25
theta = 2 * np.pi * np.arange(N_TIME) / N_TIME
index = np.arange(N_TIME)
offset = index[:, None] - index[None, :]
safe_sine = np.where(offset == 0, 1.0, np.sin(np.pi * offset / N_TIME))
derivative = np.where(offset == 0, 0.0, 0.5 * (-1.0) ** np.abs(offset) / safe_sine)


def driven_response(x, capture_log, emission_log, amplitude):
    """Fundamental of f(t) per unit drive, surface potential swing in kT/q."""
    cap, emi = np.broadcast_arrays(np.atleast_1d(capture_log).astype(float),
                                   np.atleast_1d(emission_log).astype(float))
    capture = np.exp(cap[:, None] + amplitude * np.sin(theta)) / x
    emission = np.exp(emi)[:, None] / x
    matrix = derivative + (capture + emission)[:, :, None] * np.eye(N_TIME)
    occupation = np.linalg.solve(matrix, capture[:, :, None])[:, :, 0]
    in_phase = 2 * np.mean(occupation * np.sin(theta), axis=1)
    quadrature = 2 * np.mean(occupation * np.cos(theta), axis=1)
    return (in_phase + 1j * quadrature) / amplitude


# ---------- energy sum and derived laws ----------
STEP = 0.2
eps_grid = np.arange(-300, 301) * STEP
f_grid = expit(-eps_grid)
weight_grid = f_grid * expit(eps_grid)


def energy_sum(x, slope=0.0):
    """Sum of single-level responses; D proportional to exp(slope*eps)."""
    return STEP * np.sum(weight_grid * np.exp(slope * eps_grid) / (1 + 1j * x * f_grid))


def continuum(x):
    return np.log1p(1j * np.asarray(x)) / (1j * np.asarray(x))


def single(x):
    """Level at the Fermi energy (f = 1/2), scaled to unit width."""
    return 1 / (1 + 0.5j * np.asarray(x))


def loss_peak(curve, low=-8.0, high=12.0):
    found = minimize_scalar(lambda lx: float(np.imag(curve(np.exp(lx)))),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


def arc_ratio(curve):
    width = np.real(curve(1e-9)) - np.real(curve(1e12))
    return loss_peak(curve)[1] / width


# ---------- tests of the level and continuum laws ----------
SMALL = 1e-3
coarse = np.arange(-90, 91) * 0.4
f_coarse = expit(-coarse)
for x in (0.3, 2.0, 20.0):
    levels = driven_response(x, 0.0, coarse, SMALL)
    formula = f_coarse * (1 - f_coarse) / (1 + 1j * x * f_coarse)
    assert np.max(np.abs(levels - formula)) < 1e-6
    assert abs(0.4 * levels.sum() - continuum(x)) < 1e-6
    # one level, surface potential spread uniformly over a very wide range
    spread = driven_response(x, coarse, 0.0, SMALL)
    assert abs(0.4 * spread.sum() - continuum(x)) < 1e-6

for level in (-1.5, 0.0, 1.3):
    def driven_level(x, level=level):
        return driven_response(x, 0.0, level, SMALL)[0]
    level_ratio = loss_peak(driven_level, -4, 6)[1] / driven_level(1e-3).real
    assert abs(level_ratio - 0.5) < 1e-5

s_root = -lambertw(-2 * np.exp(-2), 0).real
x_peak = np.sqrt(2 / s_root - 1)
height = x_peak / (1 + x_peak**2)
x_numeric, height_numeric = loss_peak(energy_sum)
assert abs(x_numeric - x_peak) < 1e-5
assert abs(height_numeric - height) < 1e-9
assert abs(energy_sum(1e-5).real - 1) < 1e-8
assert abs(energy_sum(1e9)) < 1e-7
for x in np.logspace(-2, 4, 61):
    assert abs(energy_sum(x) - 0.5) < 0.5        # strictly inside the circle
start = energy_sum(0.01)
assert abs((1 - start.real) / start.imag**2 - 4 / 3) < 1e-3
tail = energy_sum(1e6)
assert abs(-tail.imag / tail.real / (2 / np.pi * np.log(1e6)) - 1) < 1e-5

# ---------- worked example: rough typical Si/SiO2 capacitor ----------
q = const.e
temperature = 300.0
kT = const.k * temperature / q                    # eV, also V
donors, bending = 1e16, 0.20                      # cm^-3, V
trap_density = 1e11                               # cm^-2 eV^-1
oxide_nm, k_oxide, k_silicon = 10.0, 3.9, 11.7
cross_section, velocity = 1e-15, 1e7              # cm^2, cm/s
n_intrinsic, half_gap = 1e10, 0.56                # cm^-3, eV
eps_vacuum = const.epsilon_0 * 1e-2               # F/cm
n_surface = donors * np.exp(-bending / kT)
fermi_midgap = kT * np.log(n_surface / n_intrinsic)
tau = 1 / (cross_section * velocity * n_surface)
c_oxide = 1e9 * k_oxide * eps_vacuum / (oxide_nm * 1e-7)
depletion = np.sqrt(2 * k_silicon * eps_vacuum * (bending - kT) / (q * donors))
c_depletion = 1e9 * k_silicon * eps_vacuum / depletion
c_trap = 1e9 * q * trap_density                   # nF/cm^2
level_density = 4 * kT * trap_density
f_peak = x_peak / (2 * np.pi * tau)
f_single = 2 / (2 * np.pi * tau)


# ---------- effects left out of the ideal arcs ----------
def with_oxide(curve, scale):
    def measured(x):
        inner = c_depletion + scale * curve(x)
        return c_oxide * inner / (c_oxide + inner)
    return measured


oxide_single = arc_ratio(with_oxide(single, c_trap))
oxide_single_dense = arc_ratio(with_oxide(single, 100 * c_trap))
assert abs(oxide_single - 0.5) < 1e-7 and abs(oxide_single_dense - 0.5) < 1e-7
oxide_continuum = arc_ratio(with_oxide(continuum, c_trap))
oxide_continuum_dense = arc_ratio(with_oxide(continuum, 100 * c_trap))
assert abs(oxide_continuum_dense - height) > 1e-3

x_low, x_high = 2 * np.pi * tau * np.array([100.0, 1e6])
window_continuum = height / (continuum(x_low).real - continuum(x_high).real)
window_single = 0.5 / (single(x_low).real - single(x_high).real)

sigma_volt = 0.040
shift = np.linspace(-7, 7, 561) * sigma_volt / kT
gauss = np.exp(-0.5 * (shift * kT / sigma_volt) ** 2)
gauss /= gauss.sum()
rough_continuum = arc_ratio(lambda x: np.sum(gauss * continuum(x * np.exp(-shift))))
f_shift = expit(shift)
rough_single = arc_ratio(lambda x: np.sum(
    gauss * f_shift * (1 - f_shift) / (1 + 1j * x * (1 - f_shift))))

fold_energy = 0.1                                 # eV per factor e in D
rising = arc_ratio(lambda x: energy_sum(x, kT / fold_energy))
falling = arc_ratio(lambda x: energy_sum(x, -kT / fold_energy))

barrier, mass_ratio, depth_nm = 3.1, 0.4, 0.3
attenuation = 2e-9 * np.sqrt(2 * mass_ratio * const.m_e * barrier * q) / const.hbar
depths = (np.arange(300) + 0.5) * depth_nm / 300
deep = arc_ratio(lambda x: np.mean(continuum(x * np.exp(attenuation * depths))))
for ratio in (rough_continuum, rough_single, rising, falling, deep):
    assert ratio < 0.5
assert rough_continuum < height and deep < height

swing = 0.010 / kT


def large_signal(x):
    return 0.4 * driven_response(x, 0.0, coarse, swing).sum()


swing_ratio = loss_peak(large_signal, -1, 3)[1] / large_signal(1e-3).real

series_area = 0.05                                # ohm cm^2


def resistance_error(frequency):
    omega = 2 * np.pi * frequency
    ideal = 1e-9 * with_oxide(continuum, c_trap)(omega * tau)
    seen = ideal / (1 + 1j * omega * series_area * ideal)
    return 100 * (seen.imag / ideal.imag - 1)


minority = (n_intrinsic / n_surface) ** 2
band_states = 2e-6 * (2 * np.pi * 1.08 * const.m_e * const.k * temperature
                      / const.h**2) ** 1.5
edge_fraction = expit(-(half_gap - fermi_midgap) / kT)
oxide_field = 1e-6 * q * donors * depletion / (k_oxide * eps_vacuum)
n_hot = donors * np.exp(-bending / (kT * 400 / 300))
f_hot = x_peak * cross_section * velocity * np.sqrt(400 / 300) * n_hot / (2 * np.pi)

# ---------- output ----------
print(f"temperature {temperature:.0f} K, kT/q = {1e3*kT:.2f} mV")
print(f"donors {donors:.1e} cm^-3, band bending {bending:.2f} V")
print(f"trap density D = {trap_density:.1e} cm^-2 eV^-1")
print(f"oxide {oxide_nm:.0f} nm, C_ox = {c_oxide:.1f} nF/cm2")
print(f"relative permittivity: oxide {k_oxide}, silicon {k_silicon}")
print(f"cross-section {cross_section:.0e} cm2, velocity {velocity:.0e} cm/s")
print(f"surface electron density = {n_surface:.3e} cm^-3")
print(f"E_F above midgap = {fermi_midgap:.3f} eV (n_i = {n_intrinsic:.0e} cm^-3)")
print(f"tau = {1e6*tau:.2f} us")
print(f"depletion width {1e7*depletion:.1f} nm, C_D = {c_depletion:.2f} nF/cm2")
print(f"continuum arc width = {c_trap:.3f} nF/cm2")
print(f"single level of equal width: N_T = {level_density:.3e} cm^-2")
print(f"continuum peak: s = {s_root:.5f}, omega*tau = {x_peak:.4f}")
print(f"height/width: single 0.5 test value {level_ratio:.5f}, continuum {height:.5f}")
print(f"C/width at continuum peak = {continuum(x_peak).real:.4f}")
print(f"width/height of continuum = {1/height:.4f}")
print(f"peak frequency: single {f_single/1e3:.2f}, continuum {f_peak/1e3:.2f} kHz")
print(f"peak loss: single {c_trap/2:.3f}, continuum {c_trap*height:.3f} nF/cm2")
print("loss/width (up) vs C/width (0 to 1): o single, * continuum, # both")
canvas = np.full((11, 41), " ")
for curve, mark in ((single, "o"), (continuum, "*")):
    points = curve(np.logspace(-3, 4, 4000))
    rows = np.rint(-points.imag / 0.05).astype(int)
    columns = np.rint(points.real * 40).astype(int)
    for row, column in set(zip(rows.tolist(), columns.tolist())):
        canvas[row, column] = mark if canvas[row, column] == " " else "#"
for row in range(10, -1, -1):
    print(f"{0.05*row:.2f} |" + "".join(canvas[row]))
print("omega*tau   f/kHz   C_one  loss_one  C_cont  loss_cont (per width)")
for x in (0.2, 0.5, 1.0, x_peak, 5.0, 20.0, 100.0):
    one, many = single(x), continuum(x)
    print(f"{x:8.3f} {x/(2e3*np.pi*tau):8.2f} {one.real:7.4f} {-one.imag:8.4f}"
          f" {many.real:8.4f} {-many.imag:9.4f}")
print(f"ratio, oxide not removed, single: {oxide_single:.4f}")
print(f"ratio, oxide not removed, continuum: {oxide_continuum:.4f}")
print(f"same with D = {100*trap_density:.0e} cm^-2 eV^-1: {oxide_continuum_dense:.4f}")
print(f"ratio, chord 100 Hz-1 MHz: single {window_single:.4f},"
      f" continuum {window_continuum:.4f}")
print(f"ratio, {1e3*sigma_volt:.0f} mV rms potential spread, continuum:"
      f" {rough_continuum:.4f}")
print(f"ratio, same spread, single level: {rough_single:.4f}")
print(f"ratio, D rising e-fold per {fold_energy} eV: {rising:.4f}")
print(f"ratio, D falling e-fold per {fold_energy} eV: {falling:.4f}")
print(f"tunnel decay {attenuation:.2f} /nm (barrier {barrier} eV, mass {mass_ratio})")
print(f"ratio, traps spread over {depth_nm} nm depth: {deep:.4f}")
print(f"ratio, {1e3*swing*kT:.0f} mV surface signal amplitude: {swing_ratio:.4f}")
print(f"loss error from {series_area} ohm cm2: peak {resistance_error(f_peak):.2f} %,"
      f" 1 MHz {resistance_error(1e6):.0f} %")
print(f"hole/electron density at surface = {minority:.1e}")
print(f"surface electrons/band density of states = {n_surface/band_states:.1e}")
print(f"width fraction beyond conduction edge = {edge_fraction:.1e}")
print(f"oxide field from depletion charge = {oxide_field:.3f} MV/cm")
print(f"continuum peak at 400 K, same bending = {f_hot/1e3:.1f} kHz")
print("every check passed")
```

Output:

```
temperature 300 K, kT/q = 25.85 mV
donors 1.0e+16 cm^-3, band bending 0.20 V
trap density D = 1.0e+11 cm^-2 eV^-1
oxide 10 nm, C_ox = 345.3 nF/cm2
relative permittivity: oxide 3.9, silicon 11.7
cross-section 1e-15 cm2, velocity 1e+07 cm/s
surface electron density = 4.367e+12 cm^-3
E_F above midgap = 0.157 eV (n_i = 1e+10 cm^-3)
tau = 22.90 us
depletion width 150.1 nm, C_D = 69.03 nF/cm2
continuum arc width = 16.022 nF/cm2
single level of equal width: N_T = 1.034e+10 cm^-2
continuum peak: s = 0.40638, omega*tau = 1.9803
height/width: single 0.5 test value 0.50000, continuum 0.40237
C/width at continuum peak = 0.5571
width/height of continuum = 2.4853
peak frequency: single 13.90, continuum 13.76 kHz
peak loss: single 8.011, continuum 6.447 nF/cm2
loss/width (up) vs C/width (0 to 1): o single, * continuum, # both
0.50 |              ooooooooooooo              
0.45 |         oooooo           oooooo         
0.40 |       ooo     *************** ooo       
0.35 |     ooo   *****             ****#oo     
0.30 |   ooo  ****                     **#oo   
0.25 |  oo  ***                          **#o  
0.20 | oo ***                              *#o 
0.15 | o***                                 *# 
0.10 |o#*                                    ##
0.05 |#*                                      #
0.00 |#                                       #
omega*tau   f/kHz   C_one  loss_one  C_cont  loss_cont (per width)
   0.200     1.39  0.9901   0.0990   0.9870    0.0981
   0.500     3.47  0.9412   0.2353   0.9273    0.2231
   1.000     6.95  0.8000   0.4000   0.7854    0.3466
   1.980    13.76  0.5050   0.5000   0.5571    0.4024
   5.000    34.75  0.1379   0.3448   0.2747    0.3258
  20.000   138.99  0.0099   0.0990   0.0760    0.1498
 100.000   694.97  0.0004   0.0200   0.0156    0.0461
ratio, oxide not removed, single: 0.5000
ratio, oxide not removed, continuum: 0.4006
same with D = 1e+13 cm^-2 eV^-1: 0.3653
ratio, chord 100 Hz-1 MHz: single 0.5001, continuum 0.4068
ratio, 40 mV rms potential spread, continuum: 0.2730
ratio, same spread, single level: 0.4438
ratio, D rising e-fold per 0.1 eV: 0.3582
ratio, D falling e-fold per 0.1 eV: 0.4358
tunnel decay 11.41 /nm (barrier 3.1 eV, mass 0.4)
ratio, traps spread over 0.3 nm depth: 0.3186
ratio, 10 mV surface signal amplitude: 0.3971
loss error from 0.05 ohm cm2: peak 0.41 %, 1 MHz 272 %
hole/electron density at surface = 5.2e-06
surface electrons/band density of states = 1.6e-07
width fraction beyond conduction edge = 1.7e-07
oxide field from depletion charge = 0.070 MV/cm
continuum peak at 400 K, same bending = 109.9 kHz
every check passed
```
